**Dichroism of bond-aligned oxygen dipoles in silicon after [111] and [100] stress**

If a fraction f of the dipoles lies along [111] and the other three bond directions share the rest equally, the ratio of absorption parallel and perpendicular to [111] is R = (1 + 8f)/[4(1 − f)] = (1 + 3r)/4, where r is the population of the [111] orientation divided by that of one other. The program asserts this formula against explicit dipole sums for five values of f and twelve distinct perpendicular polarizations each. It asserts the first-order stress law for a general axis in a pair-potential model of an off-axis impurity, with the constants taken from [111] stress alone. In the same model it asserts that the four bond free energies stay equal under [100] stress of −0.2, −2 and +2 GPa. A four-state hopping equation is asserted to reach the Boltzmann populations within the one-hour anneal, and to keep equal populations under [100] stress through cooling. For 200 MPa compression along [111] at 450 °C and a model coupling of 50 meV/GPa, the output gives f = 0.2242 and R = 0.9003; for [100] stress all four fractions are 0.2500. The output also shows that polarizations along cube axes give a ratio of 1 even for strongly unequal populations, while the face diagonals [011] and [01-1] give 4 for the same set. Among the neglected effects sized, an unsubtracted lattice background has the largest influence, moving the apparent R to 0.9246.

## Check in Python

```python
"""Stress-induced dichroism of bond-aligned oxygen dipoles in silicon.

Result under test: if a fraction f of the dipoles lies along [111] and the
other three <111> bonds share the rest equally, the absorption ratio for light
polarized parallel and perpendicular to [111] is
    R = (1 + 8 f) / (4 (1 - f)) = (1 + 3 r) / 4,
with r the population of the [111] bond over that of one other bond.
Stress along [100] leaves all four bonds equally populated.

Symbols: sigma = uniaxial stress (tension positive, GPa), s = stress axis,
n = bond direction, B = coupling (eV/GPa) in E = -B sigma (n.s)^2 + common part.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm

K_B = const.k / const.e                      # eV/K
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def unit(v):
    v = np.asarray(v, float)
    return v / np.linalg.norm(v)


AXIS111, AXIS100 = unit([1, 1, 1]), unit([1, 0, 0])
PERP_U, PERP_V = unit([1, 1, -2]), unit([1, -1, 0])


def absorb(p, e):
    """Relative absorption from the definition: sum of p (e.n)^2."""
    return float(np.sum(p * (BONDS @ e) ** 2))


def ratio_from_f(f):
    return (1 + 8 * f) / (4 * (1 - f))


def energies(s, sigma, coupling):
    return -coupling * sigma * (BONDS @ s) ** 2


def boltzmann(E, T):
    w = np.exp(-(E - E.min()) / (K_B * T))
    return w / w.sum()


# ---- Test: ratio formula against explicit dipole sums, all azimuths ----
for f in (0.0, 0.1, 0.25, 0.6, 0.95):
    p = np.array([f] + [(1 - f) / 3] * 3)
    for phi in np.linspace(0, np.pi, 13):
        e = np.cos(phi) * PERP_U + np.sin(phi) * PERP_V
        R_sum = absorb(p, AXIS111) / absorb(p, e)
        assert abs(R_sum - ratio_from_f(f)) < 1e-12
    assert abs(R_sum - (1 + 3 * p[0] / p[1]) / 4) < 1e-12
    assert abs((4 * R_sum - 1) / (4 * R_sum + 8) - f) < 1e-12

# ---- Test: cube-axis polarizations cannot see any alignment ----
p_blind = np.array([0.7, 0.1, 0.1, 0.1])
blind_cube = absorb(p_blind, AXIS100) / absorb(p_blind, unit([0, 1, 0]))
blind_diag = absorb(p_blind, unit([0, 1, 1])) / absorb(p_blind, unit([0, 1, -1]))
assert abs(blind_cube - 1) < 1e-12 and abs(blind_diag - 1) > 0.5

# ---- Independent microscopic model: impurity in a strained diamond lattice ----
A_LAT = 0.543                                # nm, rough
C11, C12, C44 = 166.0, 64.0, 80.0            # GPa, rough
grid = np.array([(i, j, k) for i in range(-4, 5) for j in range(-4, 5)
                 for k in range(-4, 5) if (i + j + k) % 2 == 0]) * A_LAT / 2
ATOMS = np.vstack([grid, grid + A_LAT / 4])


def host_strain(s, sigma):
    det = (C11 - C12) * (C11 + 2 * C12)
    s11, s12 = (C11 + C12) / det, -C12 / det
    stress = sigma * np.outer(s, s)
    eps = stress / (2 * C44)
    for i in range(3):
        eps[i, i] = s11 * stress[i, i] + s12 * (np.trace(stress) - stress[i, i])
    return eps


def bond_free_energies(s, sigma, T):
    """Free energy (eV) of an off-axis impurity, ring-averaged, in each bond."""
    deform = np.eye(3) + host_strain(s, sigma)
    result = []
    for n in BONDS:
        centre = n * np.sqrt(3) * A_LAT / 8
        near = ATOMS[np.linalg.norm(ATOMS - centre, axis=1) < 0.8] @ deform.T
        e1 = unit(AXIS100 - n * n[0])
        e2 = np.cross(n, e1)
        ring_E = []
        for phi in 2 * np.pi * np.arange(12) / 12:
            pos = deform @ centre + 0.03 * (np.cos(phi) * e1 + np.sin(phi) * e2)
            dist = np.linalg.norm(near - pos, axis=1)
            ring_E.append(np.sum(50.0 * np.exp(-dist / 0.03)))
        ring_E = np.array(ring_E)
        low = ring_E.min()
        result.append(low - K_B * T * np.log(np.mean(np.exp(-(ring_E - low) / (K_B * T)))))
    return np.array(result)


# ---- Worked-example inputs (round model values) ----
SIGMA = -0.2                                 # GPa, compression
T_ANNEAL = const.zero_Celsius + 450.0        # K
B = 0.050                                    # eV/GPa
HOP_PREFACTOR, HOP_BARRIER = 1e15, 2.5       # 1/s, eV
HOLD_TIME, COOL_RATE = 3600.0, 10.0 / 60.0   # s, K/s
TILT = np.radians(2.0)
DIPOLE_TILT = np.radians(10.0)
ALPHA_MEAN, ALPHA_LATTICE = 3.0, 1.0         # 1/cm


def stress_slope(s, h=1e-3):
    return (bond_free_energies(s, h, T_ANNEAL)
            - bond_free_energies(s, -h, T_ANNEAL)) / (2 * h)


# ---- Test: stress law for a general axis, constants taken from [111] only ----
slope111 = stress_slope(AXIS111)
B_micro = -(slope111[0] - slope111[1]) * 9 / 8
common = slope111[1] + B_micro / 9
general_axis = unit([0.3, -0.8, 0.5])
predicted = common - B_micro * (BONDS @ general_axis) ** 2
assert np.allclose(stress_slope(general_axis), predicted, atol=1e-6)
assert B_micro > 1e-3

# ---- Test: finite [100] stress keeps all bonds equal, [111] splits 1 + 3 ----
for sigma_test in (SIGMA, -2.0, 2.0):
    assert np.ptp(bond_free_energies(AXIS100, sigma_test, T_ANNEAL)) < 1e-9
micro100 = bond_free_energies(AXIS100, SIGMA, T_ANNEAL)
micro111 = bond_free_energies(AXIS111, SIGMA, T_ANNEAL)
assert np.ptp(micro111[1:]) < 1e-9 and micro111[0] - micro111[1] > 1e-3

# ---- Equilibrium alignment ----
E111, E100 = energies(AXIS111, SIGMA, B), energies(AXIS100, SIGMA, B)
p111, p100 = boltzmann(E111, T_ANNEAL), boltzmann(E100, T_ANNEAL)
a_par, a_perp = absorb(p111, AXIS111), absorb(p111, PERP_U)
R111 = a_par / a_perp
split = E111[0] - E111[1]
R_linear = 1 + 2 * B * SIGMA / (3 * K_B * T_ANNEAL)
assert abs(R111 - (1 + 3 * np.exp(8 * B * SIGMA / (9 * K_B * T_ANNEAL))) / 4) < 1e-12
assert abs(a_par + 2 * a_perp - 1) < 1e-12
tensor100 = np.einsum('i,ij,ik->jk', p100, BONDS, BONDS)
assert np.allclose(tensor100, np.eye(3) / 3, atol=1e-12)


def R_of_stress(sigma):
    p = boltzmann(energies(AXIS111, sigma, B), T_ANNEAL)
    return absorb(p, AXIS111) / absorb(p, PERP_U)


slope = (R_of_stress(1e-4) - R_of_stress(-1e-4)) / 2e-4
assert abs(slope - 2 * B / (3 * K_B * T_ANNEAL)) < 1e-5

# ---- Hopping between bonds: every hop changes the orientation ----


def hop_rate(T):
    return HOP_PREFACTOR * np.exp(-HOP_BARRIER / (K_B * T))


def hop_matrix(E, T):
    W = hop_rate(T) / 3 * np.exp((E[None, :] - E[:, None]) / (2 * K_B * T))
    np.fill_diagonal(W, 0.0)
    return W - np.diag(W.sum(axis=0))


def relax_time(T):
    return 3 / (4 * hop_rate(T))


free_rates = np.sort(np.linalg.eigvals(-hop_matrix(np.zeros(4), T_ANNEAL)).real)
assert np.allclose(free_rates[1:] * relax_time(T_ANNEAL), 1, atol=1e-9)


def anneal_and_cool(E):
    held = expm(hop_matrix(E, T_ANNEAL) * HOLD_TIME) @ np.full(4, 0.25)
    cooling = solve_ivp(lambda t, p: hop_matrix(E, T_ANNEAL - COOL_RATE * t) @ p,
                        (0, 200 / COOL_RATE), held, method='BDF',
                        rtol=1e-8, atol=1e-11)
    assert cooling.success
    return held, cooling.y[:, -1]


held111, cooled111 = anneal_and_cool(E111)
held100, cooled100 = anneal_and_cool(E100)
assert np.allclose(held111, p111, atol=1e-6)
assert np.allclose(cooled100, 0.25, atol=1e-8)
R_cooled = absorb(cooled111, AXIS111) / absorb(cooled111, PERP_U)
assert R_cooled < R111 < 1

# ---- Other neglected effects ----
R_tilted = []
for phi in np.linspace(0, 2 * np.pi, 73):
    s = np.cos(TILT) * AXIS111 + np.sin(TILT) * (np.cos(phi) * PERP_U + np.sin(phi) * PERP_V)
    p = boltzmann(energies(s, SIGMA, B), T_ANNEAL)
    R_tilted.append(absorb(p, AXIS111) / absorb(p, PERP_U))
s_off = np.cos(TILT) * AXIS100 + np.sin(TILT) * unit([0, 1, 1])
p_off = boltzmann(energies(s_off, SIGMA, B), T_ANNEAL)
principal = np.linalg.eigvalsh(np.einsum('i,ij,ik->jk', p_off, BONDS, BONDS))
R_off100 = principal[-1] / principal[0]


def absorb_tilted_dipole(p, e):
    c2 = (BONDS @ e) ** 2
    return np.sum(p * (np.cos(DIPOLE_TILT) ** 2 * c2
                       + np.sin(DIPOLE_TILT) ** 2 * (1 - c2) / 2))


R_dipole = absorb_tilted_dipole(p111, AXIS111) / absorb_tilted_dipole(p111, PERP_U)
alpha_par, alpha_perp = 3 * ALPHA_MEAN * a_par, 3 * ALPHA_MEAN * a_perp
R_background = (alpha_par + ALPHA_LATTICE) / (alpha_perp + ALPHA_LATTICE)

# ---- Output ----
print(f"Stress (tension positive): {SIGMA*1e3:.0f} MPa")
print(f"Anneal temperature: {T_ANNEAL:.2f} K")
print(f"Thermal energy kT at anneal: {K_B*T_ANNEAL*1e3:.2f} meV")
print(f"Coupling B: {B*1e3:.0f} meV/GPa")
print(f"[111] stress: E(parallel bond) - E(other bond): {split*1e3:.3f} meV")
print(f"[111] stress: population ratio r: {p111[0]/p111[1]:.4f}")
print(f"[111] stress: fraction f in [111] bond: {p111[0]:.4f}")
print(f"[111] stress: fraction in each other bond: {p111[1]:.4f}")
print(f"[111] stress: relative absorption, parallel: {a_par:.4f}")
print(f"[111] stress: relative absorption, perpendicular: {a_perp:.4f}")
print(f"[111] stress: absorption ratio R: {R111:.4f}")
print(f"[111] stress: R from small-stress formula: {R_linear:.4f}")
print(f"[100] stress: common orientation energy: {E100[0]*1e3:.3f} meV")
print("[100] stress: four fractions:", " ".join(f"{x:.4f}" for x in p100))
print(f"[100] stress: ratio for E along [011] and [01-1]: "
      f"{absorb(p100, unit([0,1,1]))/absorb(p100, unit([0,1,-1])):.4f}")
print("Blindness check, chosen fractions:", " ".join(f"{x:.1f}" for x in p_blind))
print(f"  ratio for E along [100] and [010]: {blind_cube:.4f}")
print(f"  ratio for E along [011] and [01-1]: {blind_diag:.4f}")
print(f"Pair-potential model, coupling B: {B_micro*1e3:.2f} meV/GPa")
print(f"Pair-potential model, bond splitting, [111] stress: {np.ptp(micro111)*1e3:.3f} meV")
print(f"Pair-potential model, bond splitting, [100] stress: {np.ptp(micro100)*1e3:.3f} meV")
print(f"Hop prefactor: {HOP_PREFACTOR:.0e} 1/s; barrier: {HOP_BARRIER:.1f} eV")
print(f"Alignment time at anneal temperature: {relax_time(T_ANNEAL):.0f} s")
print(f"Hold time: {HOLD_TIME:.0f} s; cooling rate: {COOL_RATE*60:.0f} K/min")
print(f"Alignment decay time at 300 K: {relax_time(300.0):.1e} s")
print(f"R after cooling under stress: {R_cooled:.4f}")
print(f"Stress-axis error: {np.degrees(TILT):.0f} degrees")
print(f"  [111] stress: R between {min(R_tilted):.4f} and {max(R_tilted):.4f}")
print(f"  [100] stress: largest ratio of principal absorptions: {R_off100:.4f}")
print(f"R if dipole is tilted {np.degrees(DIPOLE_TILT):.0f} degrees from bond: {R_dipole:.4f}")
print(f"Mean oxygen absorption: {ALPHA_MEAN:.1f} 1/cm; lattice: {ALPHA_LATTICE:.1f} 1/cm")
print(f"Oxygen absorption, parallel: {alpha_par:.3f} 1/cm; perpendicular: {alpha_perp:.3f} 1/cm")
print(f"Apparent R with lattice background left in: {R_background:.4f}")
print("OK")
```

Running it gives:

```
Stress (tension positive): -200 MPa
Anneal temperature: 723.15 K
Thermal energy kT at anneal: 62.32 meV
Coupling B: 50 meV/GPa
[111] stress: E(parallel bond) - E(other bond): 8.889 meV
[111] stress: population ratio r: 0.8671
[111] stress: fraction f in [111] bond: 0.2242
[111] stress: fraction in each other bond: 0.2586
[111] stress: relative absorption, parallel: 0.3104
[111] stress: relative absorption, perpendicular: 0.3448
[111] stress: absorption ratio R: 0.9003
[111] stress: R from small-stress formula: 0.8930
[100] stress: common orientation energy: 3.333 meV
[100] stress: four fractions: 0.2500 0.2500 0.2500 0.2500
[100] stress: ratio for E along [011] and [01-1]: 1.0000
Blindness check, chosen fractions: 0.7 0.1 0.1 0.1
  ratio for E along [100] and [010]: 1.0000
  ratio for E along [011] and [01-1]: 4.0000
Pair-potential model, coupling B: 41.74 meV/GPa
Pair-potential model, bond splitting, [111] stress: 7.434 meV
Pair-potential model, bond splitting, [100] stress: 0.000 meV
Hop prefactor: 1e+15 1/s; barrier: 2.5 eV
Alignment time at anneal temperature: 199 s
Hold time: 3600 s; cooling rate: 10 K/min
Alignment decay time at 300 K: 7.5e+26 s
R after cooling under stress: 0.8993
Stress-axis error: 2 degrees
  [111] stress: R between 0.8989 and 0.9021
  [100] stress: largest ratio of principal absorptions: 1.0075
R if dipole is tilted 10 degrees from bond: 0.9047
Mean oxygen absorption: 3.0 1/cm; lattice: 1.0 1/cm
Oxygen absorption, parallel: 2.794 1/cm; perpendicular: 3.103 1/cm
Apparent R with lattice background left in: 0.9246
OK
```
